# Band-gap narrowing in n-type GaAs from the scaled electron gas: a numerical check

```python
"""Band-gap narrowing of an n-type semiconductor from the scaled electron gas.

Result under test: at k=0 the gap shrinks by -(Sigma_e + Sigma_h), where
  Sigma_h = C(m_e/m_h)             Coulomb energy of one valence hole,
  Sigma_e = C(1) + X               conduction electron at the band bottom,
  C(ratio) = Coulomb-hole integral over imaginary frequency,
  X = exchange with the occupied states, screened at the transition energy.
Effective Rydberg units: energy Ry*m/eps^2, length a0*eps/m, band energy k^2.
x = q/kF, u = |frequency|/(2 x kF^2), s2 = (screening wave number/kF)^2.
R is the Lindhard function normalized to 1 at x=0, u=0; the dielectric
function of the gas is 1 + s2*R/x^2. Zero temperature, RPA, parabolic bands.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def gauss(a, b, nodes):
    t, w = np.polynomial.legendre.leggauss(nodes)
    return 0.5 * (b - a) * t + 0.5 * (b + a), 0.5 * (b - a) * w


def momentum_grid(nodes):
    """Nodes and weights for x from 0 to infinity, split at 1 and 2."""
    x1, w1 = gauss(0, 1, nodes)
    x2, w2 = gauss(1, 2, nodes)
    return (np.concatenate([x1, x2, 2 / x1]),
            np.concatenate([w1, w2, 2 * w1 / x1**2]))


def fermi_wave_number(rs):
    return (9 * np.pi / 4) ** (1 / 3) / rs


def screening_s2(rs):
    return 4 / (np.pi * fermi_wave_number(rs))


def lindhard_imag(x, u):
    z = x / 2
    u = np.maximum(u, 1e-30)
    log_term = np.log1p(4 * z / ((1 - z)**2 + u**2))
    angles = np.arctan((1 + z) / u) + np.arctan((1 - z) / u)
    return 0.5 * (1 + (1 - z**2 + u**2) / (4 * z) * log_term - u * angles)


def lindhard_on_shell(x):
    """Real frequency equal to q^2, for x < 1."""
    real = 0.5 + (1 - x**2) / (4 * x) * np.log((1 + x) / (1 - x))
    return real + 0.25j * np.pi * x


def coulomb_hole(rs, ratio, nodes=120):
    x, wx = momentum_grid(nodes)
    theta, wt = gauss(0, np.pi / 2, nodes)
    u = 0.5 * ratio * x[:, None] * np.tan(theta)[None, :]
    q = screening_s2(rs) * lindhard_imag(x[:, None], u) / x[:, None]**2
    return -4 * fermi_wave_number(rs) / np.pi**2 * (wx @ (q / (1 + q)) @ wt)


def screened_exchange(rs, nodes=120):
    x, w = gauss(0, 1, nodes)
    inverse = 1 / (1 + screening_s2(rs) * lindhard_on_shell(x) / x**2)
    return -4 * fermi_wave_number(rs) / np.pi * (w @ inverse.real)


def fermi_surface_grid(rs, nodes=160):
    x, wx = momentum_grid(nodes)
    t, wt = gauss(0, 1, nodes)
    u, wu = t / (1 - t), wt / (1 - t)**2
    x2, u2 = x[:, None], u[None, :]
    q = screening_s2(rs) * lindhard_imag(x2, u2) / x2**2
    return x, wx, u2, wu, q


def correlation_at_fermi_surface(rs):
    x, wx, u, wu, q = fermi_surface_grid(rs)
    z = x[:, None] / 2
    angular = 0.25 * np.log((u**2 + (1 + z)**2) / (u**2 + (1 - z)**2))
    total = wx @ (q / (1 + q) * angular) @ wu
    return -4 * fermi_wave_number(rs) / np.pi**2 * total


def rpa_energy_density(rs):
    x, wx, u, wu, q = fermi_surface_grid(rs)
    total = (wx * x**3) @ (np.log1p(q) - q) @ wu
    return fermi_wave_number(rs)**5 / (2 * np.pi**3) * total


RYDBERG_MEV = 1e3 * const.value("Rydberg constant times hc in eV")
BOHR = const.value("Bohr radius")


def effective_units(density, mass, eps):
    """Density in m^-3; returns Ry* in meV, a* in m, and r_s."""
    length = BOHR * eps / mass
    spacing = (3 / (4 * np.pi * density)) ** (1 / 3)
    return RYDBERG_MEV * mass / eps**2, length, spacing / length


def narrowing_mev(density, mass, hole_mass, eps):
    ry, _, rs_here = effective_units(density, mass, eps)
    electron = coulomb_hole(rs_here, 1.0) + screened_exchange(rs_here)
    return -ry * (electron + coulomb_hole(rs_here, mass / hole_mass))


# Inputs of the worked example: rounded customary parameters of GaAs
density_cm3, m_e, m_h, eps_b = 1e18, 0.067, 0.5, 13.0
density = density_cm3 * 1e6
ry_star, a_star, rs = effective_units(density, m_e, eps_b)
kf, s2, ratio = fermi_wave_number(rs), screening_s2(rs), m_e / m_h

# Lindhard function at imaginary frequency against its momentum integral
for x, freq in [(0.8, 0.5), (2.7, 1.9)]:
    def integrand(p):
        delta = x * x + 2 * p * x
        return (1 - p * p) * delta / (delta**2 + freq**2)
    direct = quad(integrand, -1, 1, epsabs=1e-11)[0]
    assert abs(direct - lindhard_imag(x, freq / (2 * x))) < 1e-8

# Lindhard function on the real axis: complex paths pass the poles correctly
angle, w_angle = gauss(0, np.pi, 100)
for x in (0.3, 0.7):
    below, above = -np.exp(1j * angle), -np.exp(-1j * angle)
    part1 = (1 - below**2) / (2 * x * below) * (1j * below)
    part2 = (1 - above**2) / (2 * x * (above + x)) * (-1j * above)
    path_value = 0.5 * (w_angle @ (part1 + part2))
    assert abs(path_value - lindhard_on_shell(x)) < 1e-8


# Rotated frequency integrals against real-frequency spectral integrals
def spectral_weight(freq, x):
    """-(1/pi) Im(1/dielectric function), frequency in units of kF^2."""
    total = 0
    for sign in (1, -1):
        a = (sign * (freq + 1e-13j) - x * x) / (2 * x)
        total += (1 - a * a) * np.log((a - 1) / (a + 1)) - 2 * a
    return -(1 / (1 + s2 * total / (4 * x) / x**2)).imag / np.pi


x = 0.7
kink, edge = 2 * x - x * x, 2 * x + x * x
theta, w_theta = gauss(0, np.pi / 2, 200)


def rotated(mass_ratio):
    q = s2 * lindhard_imag(x, 0.5 * mass_ratio * x * np.tan(theta)) / x**2
    return -(w_theta @ (q / (1 + q))) / np.pi


hole_energy = ratio * x * x
hole_spectral = -sum(
    quad(lambda f: spectral_weight(f, x) / (f + hole_energy), a, b,
         limit=200)[0] for a, b in [(0, kink), (kink, edge)])
assert abs(hole_spectral - rotated(ratio)) < 1e-5
electron_spectral = quad(lambda f: spectral_weight(f, x), 0, kink,
                         weight="cauchy", wvar=x * x, limit=200)[0]
electron_spectral += quad(lambda f: spectral_weight(f, x) / (f - x * x),
                          kink, edge, limit=200)[0]
pole_term = (1 / (1 + s2 * lindhard_on_shell(x) / x**2)).real - 1
assert abs(electron_spectral - (rotated(1.0) - pole_term)) < 1e-5

# Fermi-surface self-energy against the derivative of the RPA energy density
step = 1e-3 * rs


def number_density(r):
    return 3 / (4 * np.pi * r**3)


energy_slope = ((rpa_energy_density(rs + step) - rpa_energy_density(rs - step))
                / (number_density(rs + step) - number_density(rs - step)))
corr_kf = correlation_at_fermi_surface(rs)
assert abs(corr_kf / energy_slope - 1) < 2e-3

# Scaling against calculations in SI units
charge, hbar, eps0 = const.e, const.hbar, const.epsilon_0
mass_si = m_e * const.m_e
kf_si = (3 * np.pi**2 * density) ** (1 / 3)
states = mass_si * kf_si / (np.pi * hbar)**2
to_mev = 1e3 / charge


def static_hole_si(x):
    q = x * kf_si
    v = charge**2 / (eps0 * eps_b * q * q)
    response = v * states * float(lindhard_imag(x, 0.0))
    return -0.5 * kf_si * q * q / (2 * np.pi**2) * v * response / (1 + response)


scale = charge**2 * kf_si / (eps0 * eps_b)
static_si = scale * (
    quad(lambda y: static_hole_si(y) / scale, 0, 2)[0]
    + quad(lambda y: static_hole_si(y) / scale, 2, np.inf)[0]) * to_mev
static_hole = ry_star * coulomb_hole(rs, 0.0)
assert abs(static_si / static_hole - 1) < 1e-5
exchange_si = -charge**2 * kf_si / (2 * np.pi**2 * eps0 * eps_b) * to_mev
bare_exchange = -4 * kf / np.pi * ry_star
assert abs(exchange_si / bare_exchange - 1) < 1e-7
fermi_si = (hbar * kf_si)**2 / (2 * mass_si) * to_mev
assert abs(fermi_si / (kf**2 * ry_star) - 1) < 1e-7
plasmon_si = hbar * np.sqrt(density * charge**2 / (eps0 * eps_b * mass_si))
plasmon_si *= to_mev
assert abs(plasmon_si / (2 * np.sqrt(s2 / 3) * kf**2 * ry_star) - 1) < 1e-7

# Thomas-Fermi limit at high density, recoil, and convergence of the grids
dense = 1e-3
thomas_fermi_dense = -np.sqrt(screening_s2(dense)) * fermi_wave_number(dense)
assert abs(coulomb_hole(dense, 0.0) / thomas_fermi_dense - 1) < 0.02
hole = ry_star * coulomb_hole(rs, ratio)
assert static_hole < hole < 0
for r in (0.0, ratio, 1.0):
    assert abs(coulomb_hole(rs, r, 70) / coulomb_hole(rs, r) - 1) < 1e-4
assert abs(screened_exchange(rs, 70) / screened_exchange(rs) - 1) < 1e-5

electron_hole_term = ry_star * coulomb_hole(rs, 1.0)
exchange = ry_star * screened_exchange(rs)
electron = electron_hole_term + exchange
exchange_kf = -2 * kf / np.pi * ry_star
total = -(electron + hole)

print(f"donor electron density: {density_cm3:.1e} cm^-3")
print(f"conduction mass: {m_e:.3f} free-electron masses")
print(f"hole mass: {m_h:.3f} free-electron masses")
print(f"mass ratio m/m_h: {ratio:.4f}")
print(f"background dielectric constant: {eps_b:.1f}")
print(f"effective Rydberg: {ry_star:.4f} meV")
print(f"effective Bohr radius: {a_star / BOHR:.2f} bohr")
print(f"r_s in effective units: {rs:.4f}")
print(f"k_F in effective units: {kf:.4f} 1/a*")
print(f"s^2 (screening/k_F squared): {s2:.4f}")
print(f"Fermi energy: {fermi_si:.2f} meV")
print(f"plasmon energy at q=0: {plasmon_si:.2f} meV")
print(f"bare exchange at k=0: {bare_exchange:.2f} meV")
print(f"dynamically screened exchange at k=0: {exchange:.2f} meV")
print(f"electron Coulomb-hole term C(1): {electron_hole_term:.2f} meV")
print(f"electron self-energy at k=0: {electron:.2f} meV")
print(f"electron self-energy at k=0: {electron / ry_star:.4f} Ry*")
print(f"exchange at k_F: {exchange_kf:.2f} meV")
print(f"correlation at k_F: {ry_star * corr_kf:.2f} meV")
print(f"RPA energy derivative: {ry_star * energy_slope:.2f} meV")
print(f"electron self-energy at k_F: "
      f"{exchange_kf + ry_star * corr_kf:.2f} meV")
print(f"hole energy, Thomas-Fermi static: "
      f"{-np.sqrt(s2) * kf * ry_star:.2f} meV")
print(f"hole energy, Lindhard static: {static_hole:.2f} meV")
print(f"hole energy with recoil: {hole:.2f} meV")
print(f"hole energy with recoil: {hole / ry_star:.4f} Ry*")
print(f"upward shift of valence edge: {-hole:.2f} meV")
print(f"band-gap narrowing at k=0: {total:.2f} meV")
print(f"band-gap narrowing at k=0: {total / ry_star:.4f} Ry*")
print(f"hole share of the narrowing: {-100 * hole / total:.1f} percent")
eps_alt = 11.0
print(f"narrowing for dielectric constant {eps_alt:.1f}: "
      f"{narrowing_mev(density, m_e, m_h, eps_alt):.2f} meV")
print("all assertions hold")
```

Output:

```
donor electron density: 1.0e+18 cm^-3
conduction mass: 0.067 free-electron masses
hole mass: 0.500 free-electron masses
mass ratio m/m_h: 0.1340
background dielectric constant: 13.0
effective Rydberg: 5.3940 meV
effective Bohr radius: 194.03 bohr
r_s in effective units: 0.6042
k_F in effective units: 3.1765 1/a*
s^2 (screening/k_F squared): 0.4008
Fermi energy: 54.42 meV
plasmon energy at q=0: 39.79 meV
bare exchange at k=0: -21.82 meV
dynamically screened exchange at k=0: -8.10 meV
electron Coulomb-hole term C(1): -6.27 meV
electron self-energy at k=0: -14.37 meV
electron self-energy at k=0: -2.6644 Ry*
exchange at k_F: -10.91 meV
correlation at k_F: -1.09 meV
RPA energy derivative: -1.09 meV
electron self-energy at k_F: -12.00 meV
hole energy, Thomas-Fermi static: -10.85 meV
hole energy, Lindhard static: -8.63 meV
hole energy with recoil: -7.92 meV
hole energy with recoil: -1.4680 Ry*
upward shift of valence edge: 7.92 meV
band-gap narrowing at k=0: 22.29 meV
band-gap narrowing at k=0: 4.1324 Ry*
hole share of the narrowing: 35.5 percent
narrowing for dielectric constant 11.0: 26.62 meV
all assertions hold
```
